# Why scaling spin-orbit coupling differs from scaling the speed of light: a numerical check

```python
# Result under test: multiplying the L.S term of a pseudopotential by lam is
# not the same as multiplying 1/c^2 by x.  The second also moves scalar levels.
# Atom: bismuth, 6s2 6p3, spherical LDA, statistical occupation of j levels.
# kappa = -1: s1/2, 1: p1/2, -2: p3/2.  P, Q: large, small radial components.
# x = 0 is the nonrelativistic atom; lam = 0 keeps scalar relativity.
# Internal units are atomic units; energies are printed in eV.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf
from pyscf.dft import libxc

ALPHA = sc.alpha
C = 1 / ALPHA
EV = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius')
ANG = BOHR * 1e10
Z = 83
NUC_RMS_FM = 5.5                       # rough nuclear size, an input

t = np.linspace(np.log(1e-7), np.log(50.0), 2401)
r = np.exp(t)
w = r * (t[1] - t[0])                  # trapezoid weights on the log grid
xi = 1.5 / (NUC_RMS_FM * 1e-15 / BOHR) ** 2
V_nuc = -Z * erf(np.sqrt(xi) * r) / r

# Even-tempered Gaussians with kinetically balanced small components
SHELLS = {0: 6, 1: 5, 2: 3, 3: 1}      # number of occupied radial shells
SIZE = {0: 33, 1: 32, 2: 26, 3: 22}
F, G, S, T = {}, {}, {}, {}
for l in SHELLS:
    zeta = 0.012 * 2.0 ** np.arange(SIZE[l])[:, None]
    f = (np.sqrt(zeta) * r) ** (l + 1) * np.exp(-zeta * r**2)
    f /= np.sqrt((f**2) @ w)[:, None]
    F[l] = f
    for k in (-(l + 1), l):
        G[l, k] = f * ((l + 1 + k) / r - 2 * zeta * r)   # (d/dr + k/r) f
    S[l] = (f * w) @ f.T
    T[l] = 0.5 * (G[l, -(l + 1)] * w) @ G[l, -(l + 1)].T


def solve(V, l, kappa, x, lam, nst):
    """Lowest nst levels, their large components and radial densities."""
    n = SIZE[l]
    Vm = (F[l] * (w * V)) @ F[l].T
    if x == 0:
        e, a = eigh(Vm + T[l], S[l])
        P = a[:, :nst].T @ F[l]
        return e[:nst], P, P**2
    # the j-weighted mean over both kappa is the spin-free operator
    mean = {-(l + 1): (l + 1) / (2 * l + 1), l: l / (2 * l + 1)}
    mix = {k: (1 - lam) * m + lam * (k == kappa) for k, m in mean.items()}
    mix = {k: m for k, m in mix.items() if abs(m) > 1e-14}
    W = sum(m * (G[l, k] * (w * V)) @ G[l, k].T for k, m in mix.items())
    q = x * ALPHA**2 / 4
    zero = np.zeros((n, n))
    H = np.block([[Vm, T[l]], [T[l], q * W - T[l]]])
    M = np.block([[S[l], zero], [zero, 2 * q * T[l]]])
    e, a = eigh(H, M)
    a = a[:, n:n + nst]                # skip the negative-energy branch
    P = a[:n].T @ F[l]
    small = q * sum(m * (a[n:].T @ G[l, k]) ** 2 for k, m in mix.items())
    return e[n:n + nst], P, P**2 + small


def hxc(n_rad):
    """Hartree plus LDA potential of a radial density n_rad."""
    inner = CubicSpline(t, n_rad * r).antiderivative()(t)
    outer = CubicSpline(t, n_rad).antiderivative()(t)
    rho = np.maximum(n_rad / (4 * np.pi * r**2), 1e-60)
    rs = (3 / (4 * np.pi * rho)) ** (1 / 3)
    A, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    q = 2 * A * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dq = 2 * A * (b1 / (2 * s) + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    log = np.log1p(1 / q)
    ec = -2 * A * (1 + a1 * rs) * log
    dec = -2 * A * a1 * log + 2 * A * (1 + a1 * rs) * dq / (q * (q + 1))
    vxc = -(3 * rho / np.pi) ** (1 / 3) + ec - rs / 3 * dec
    return inner / r + outer[-1] - outer + vxc


def fixed_point(step, y, tol=1e-6):
    """Anderson mixing for y = step(y)."""
    Y, R = [], []
    for it in range(150):
        res = step(y) - y
        if np.max(np.abs(res)) < tol:
            return y
        new = y + 0.3 * res
        if it > 3:
            dR = np.array([res - b for b in R]).T
            dY = np.array([y - b for b in Y]).T
            g = np.linalg.lstsq(dR, res, rcond=1e-10)[0]
            new = y - dY @ g + 0.3 * (res - dR @ g)
        Y, R = (Y + [y])[-6:], (R + [res])[-6:]
        y = new
    raise AssertionError('self-consistency not reached')


def atom(V, x, lam):
    level, last = {}, {}
    total, valence = np.zeros_like(r), np.zeros_like(r)
    for l, nst in SHELLS.items():
        for kappa in (-(l + 1), l):
            if kappa == 0:
                continue
            e, P, dens = solve(V, l, kappa, x, lam, nst)
            occ = np.full(nst, 2.0 * abs(kappa))
            if l == 1:
                occ[-1] *= 0.5         # three of six 6p places are filled
            total += occ @ dens
            if l < 2:
                valence += occ[-1] * dens[-1]
                level[kappa] = e[-1]
                last[kappa] = (P[-1], dens[-1])
    return level, total, total - valence, last


def all_electron(x, lam, y):
    y = fixed_point(lambda u: r * hxc(atom(V_nuc + u / r, x, lam)[1]), y)
    return y, atom(V_nuc + y / r, x, lam)


def mean_p(e):
    return (e[1] + 2 * e[-2]) / 3


def split_p(e):
    return e[-2] - e[1]


# Hartree and exchange-correlation routine against erf and libxc
gauss = 4 * np.pi * r**2 * np.pi**-1.5 * np.exp(-r**2)
sel = (r > 1e-3) & (r < 2)
rho_test = np.ascontiguousarray((gauss / (4 * np.pi * r**2))[sel])
v_lib = libxc.eval_xc('LDA_X,LDA_C_PW', rho_test, spin=0, deriv=1)[1][0]
assert np.max(np.abs(hxc(gauss)[sel] - erf(r[sel]) / r[sel] - v_lib)) < 2e-5

# Physical atom
start = (Z - 1) * (1 - 1 / (1 + 0.6 * r * Z ** (1 / 3)) ** 2)
y1, (E1, n1, core, last) = all_electron(1.0, 1.0, start)
V = V_nuc + y1 / r
rV = CubicSpline(t, r * V)


def dirac_defect(kappa):
    """Energy error from direct integration of the Dirac equations."""
    l = kappa if kappa > 0 else -kappa - 1
    e, rm, r0, r1 = E1[kappa], 2.0, 1e-6, 35.0

    def rhs(s, y):
        rr = np.exp(s)
        d = (e * rr - float(rV(s))) / C
        return [-kappa * y[0] + (2 * C * rr + d) * y[1],
                kappa * y[1] - d * y[0]]
    d0 = (e - float(rV(np.log(r0))) / r0) / C
    q0 = (2*l + 1) / ((2*C + d0) * r0) if kappa > 0 else -d0*r0 / (2*l + 3)
    ratio = []
    for a, q in ((r0, q0), (r1, -np.sqrt(-2 * e) / (2 * C))):
        sol = solve_ivp(rhs, (np.log(a), np.log(rm)), [1.0, q],
                        method='DOP853', rtol=1e-10, atol=1e-13)
        ratio.append(sol.y[1, -1] / sol.y[0, -1])
    Pm = float(CubicSpline(t, last[kappa][0])(np.log(rm)))
    return C * Pm**2 * (ratio[0] - ratio[1])


defect = {k: dirac_defect(k) for k in (-1, 1, -2)}
assert max(abs(d) for d in defect.values()) < 1e-4   # Gaussian basis error

# Slope in x at fixed potential: integral of (V - E) Q^2 against differences
slope = {}
for k, l in ((-1, 0), (1, 1), (-2, 1)):
    P, dens = last[k]
    slope[k] = np.sum(w * (V - E1[k]) * (dens - P**2))
    up, dn = (solve(V, l, k, xx, 1.0, SHELLS[l])[0][-1] for xx in (1.01, .99))
    assert abs((up - dn) / 0.02 - slope[k]) < 2e-3 * abs(slope[k]) + 1e-5
assert slope[-1] < 0

# Spin-orbit separation: difference of the two p operators is -3 V'/r
dV = (rV(t, 1) - rV(t)) / r**2
lhs = ((G[1, 1]**2 - G[1, -2]**2) * V) @ w
rhs_so = -3 * (F[1]**2 * dV / r) @ w
assert np.allclose(lhs, rhs_so, rtol=1e-4)

# First-order cancellation of all-electron L.S scaling, fixed potential
h = 0.02
sl = {k: (solve(V, 1, k, 1.0, h, 5)[0][-1]
          - solve(V, 1, k, 1.0, -h, 5)[0][-1]) / (2 * h) for k in (1, -2)}
assert abs(mean_p(sl)) < 0.02 * split_p(sl)

# Self-consistent scans
light, ls_ae = {1.0: E1}, {1.0: E1}
for scale in (0.0, 0.5, 1.5):
    light[scale] = all_electron(scale, 1.0, y1)[1][0]
    ls_ae[scale] = all_electron(1.0, scale, y1)[1][0]
frozen_nr = atom(V, 0, 1.0)[0]

# Finite elements (Lobatto points) with an element boundary at r_c
RC = {0: 2.1, 1: 2.5}
NL = 14
top = leg.Legendre.basis(NL - 1)
node = np.concatenate(([-1.0], np.sort(top.deriv().roots().real), [1.0]))
wt = 2 / (NL * (NL - 1) * top(node) ** 2)
to_coef = np.linalg.inv(leg.legvander(node, NL - 1))
D = leg.legval(node, leg.legder(np.eye(NL))).T @ to_coef


def elements(rc):
    """Points, kinetic matrix, weights, and interpolation to the log grid."""
    edge = rc * np.array([0, 0.5, 1, 1.6, 2.6, 4.5, 8, 14])
    n = (len(edge) - 1) * (NL - 1) + 1
    X, mass = np.zeros(n), np.zeros(n)
    K, B = np.zeros((n, n)), np.zeros((len(r), n))
    for i, (a, b) in enumerate(zip(edge[:-1], edge[1:])):
        part = slice(i * (NL - 1), i * (NL - 1) + NL)
        half = (b - a) / 2
        X[part] = a + half * (node + 1)
        mass[part] += half * wt
        K[part, part] += 0.5 * (D.T * wt) @ D / half
        here = (r >= a) & (r < b)
        B[here, part] = leg.legvander((r[here] - a) / half - 1,
                                      NL - 1) @ to_coef
    return X[1:-1], K[1:-1, 1:-1], mass[1:-1], B[:, 1:-1]


FE = {l: elements(RC[l]) for l in RC}

# Kerker norm-conserving pseudopotentials
gx, gw = leg.leggauss(60)


def pseudize(kappa, l):
    """Potential as a function, pseudo and Dirac charge inside r_c."""
    e, rc = E1[kappa], RC[l]

    def rhs(rr, y):
        v = float(rV(np.log(rr))) / rr
        return [y[1], (l*(l + 1) / rr**2 + 2*(v - e)) * y[0], -y[0]**2]
    sol = solve_ivp(rhs, (40.0, rc), [1.0, -np.sqrt(-2 * e), 0.0],
                    method='DOP853', rtol=1e-10, atol=1e-12)
    u, du, tail = sol.y[:, -1]
    Pc = abs(float(CubicSpline(t, last[kappa][0])(np.log(rc))))
    inside = 1 - tail * (Pc / u) ** 2
    d1 = du / u - (l + 1) / rc
    d2 = 2 * (float(rV(np.log(rc))) / rc - e) - d1**2 - 2*(l + 1) * d1 / rc
    a = np.linalg.solve([[1, rc**2, rc**3], [0, 2*rc, 3*rc**2],
                         [0, 2, 6*rc]], [np.log(Pc / rc**(l + 1)), d1, d2])
    free = np.array([-rc**4 / 3, 0, 2 * rc**2, -8 * rc / 3, 1]) / rc**4
    base = np.array([a[0], 0, a[1], a[2], 0])
    x_in = rc * (gx + 1) / 2

    def log_norm(s):
        p = np.polynomial.Polynomial(base + s * free)(x_in)
        return np.log(np.sum(gw * rc/2 * x_in**(2*l + 2) * np.exp(2*p)))
    s = brentq(lambda z: log_norm(z) - np.log(inside), -100, 100, xtol=1e-12)
    co = base + s * free
    curv = np.polynomial.Polynomial(co).deriv(2)

    def v_ps(rr):
        dp_r = 2 * co[2] + 3 * co[3] * rr + 4 * co[4] * rr**2    # p'/r
        v_in = e + 0.5 * (curv(rr) + (rr * dp_r)**2 + 2*(l + 1) * dp_r)
        return np.where(rr < rc, v_in, rV(np.log(rr)) / rr)
    charge = CubicSpline(t, last[kappa][1] * r).antiderivative()(np.log(rc))
    return v_ps, inside, float(charge)


ps = {k: pseudize(k, l) for k, l in ((-1, 0), (1, 1), (-2, 1))}
for v, inside, charge in ps.values():
    assert abs(inside - charge) < 2e-3     # norm of the Dirac orbital
V_s = ps[-1][0](FE[0][0])
V_1, V_3 = ps[1][0](FE[1][0]), ps[-2][0](FE[1][0])
V_bar = (2 * V_3 + V_1) / 3
V_so = 2 * (V_3 - V_1) / 3


def pseudo_levels(lam, y):
    """Levels and valence density; y is r times the change of screening."""
    level, dens = {}, np.zeros_like(r)
    change = CubicSpline(t, y)
    for k, l, ls, occ in ((-1, 0, 0, 2), (1, 1, -1.0, 1), (-2, 1, 0.5, 2)):
        X, K, mass, B = FE[l]
        v = V_s if l == 0 else V_bar + lam * ls * V_so
        v = v + change(np.log(X)) / X + l * (l + 1) / (2 * X**2)
        root = np.sqrt(mass)
        e, a = eigh(K / np.outer(root, root) + np.diag(v),
                    subset_by_index=[0, 0])
        level[k] = e[0]
        dens += occ * (B @ (a[:, 0] / root)) ** 2
    return level, dens


pp_frozen = {s: pseudo_levels(s, 0 * r)[0] for s in (0.0, 1.0)}
pp_err = max(abs(pp_frozen[1.0][k] - E1[k]) for k in E1)
gauss_err = 0.0                        # the same potentials in 16 Gaussians
for k, l in ((-1, 0), (1, 1), (-2, 1)):
    f = F[l][:16]
    e = eigh((f * (w * ps[k][0](r))) @ f.T + T[l][:16, :16],
             S[l][:16, :16], eigvals_only=True)
    gauss_err = max(gauss_err, abs(e[0] - E1[k]))
assert pp_err < 2e-5, (pp_err, gauss_err)
assert mean_p(pp_frozen[1.0]) < mean_p(pp_frozen[0.0])   # concavity
ref = hxc(core + pseudo_levels(1.0, 0 * r)[1])


def pseudo_atom(lam):
    y = fixed_point(lambda u: r * (hxc(
        core + pseudo_levels(lam, u)[1]) - ref), 0 * r)
    return pseudo_levels(lam, y)[0]


ls_pp = {s: pseudo_atom(s) for s in (0.0, 0.5, 1.0, 1.5)}
plus, minus = pseudo_atom(0.1), pseudo_atom(-0.1)
dl = {k: (plus[k] - minus[k]) / 0.2 for k in plus}
assert abs(dl[-1]) < 0.01 * split_p(dl), dl
assert abs(mean_p(dl)) < 0.01 * split_p(dl), dl

# The two scalings disagree on 6s although both remove the 6p splitting
s_light = light[0.0][-1] - E1[-1]
s_pp = ls_pp[0.0][-1] - ls_pp[1.0][-1]
s_ae = ls_ae[0.0][-1] - E1[-1]
assert s_light * EV > 1.0, s_light
assert abs(split_p(ls_pp[0.0])) < 1e-8 and abs(split_p(ls_ae[0.0])) < 1e-6
assert abs(s_pp) < 0.1 * s_light, (s_pp, s_light)
assert abs(s_ae) < 0.25 * s_light, (s_ae, s_light)

print(f'Bi, Z = {Z}; nuclear rms radius (rough input) {NUC_RMS_FM} fm')
print(f'speed of light {C:.3f} atomic units')
print(f'core radii: s {RC[0]*ANG:.3f}, p {RC[1]*ANG:.3f} angstrom')
for k, name in ((-1, '6s'), (1, '6p1/2'), (-2, '6p3/2')):
    print(f'{name}: charge inside r_c, pseudo {ps[k][1]:.5f}, '
          f'Dirac {ps[k][2]:.5f}')
print(f'largest basis error, Dirac levels '
      f'{max(abs(d) for d in defect.values())*EV*1000:.3f} meV')
print(f'largest pseudo level error: finite elements {pp_err*EV*1000:.4f} meV')
print(f'  same potentials in 16 Gaussians {gauss_err*EV*1000:.3f} meV')
print('slope x dE/dx at x=1, fixed potential, eV:')
print(f'  6s {slope[-1]*EV:.3f}, 6p1/2 {slope[1]*EV:.3f}, '
      f'6p3/2 {slope[-2]*EV:.3f}, 6p mean {mean_p(slope)*EV:.3f}')
print('pseudo slope dE/dlam at lam=0, self-consistent, eV:')
print(f'  6s {dl[-1]*EV:.5f}, 6p mean {mean_p(dl)*EV:.5f}, '
      f'splitting {split_p(dl)*EV:.4f}')
print('levels in eV: scale, 6s, 6p1/2, 6p3/2, 6p mean, splitting')


def row(scale, e):
    print(f'  {scale:3.1f} {e[-1]*EV:9.3f} {e[1]*EV:8.3f} {e[-2]*EV:8.3f} '
          f'{mean_p(e)*EV:8.3f} {split_p(e)*EV:7.3f}')


for title, data in (('1/c^2 scaled by x', light),
                    ('all-electron L.S scaled by lam', ls_ae),
                    ('pseudopotential L.S scaled by lam', ls_pp),
                    ('pseudopotential, fixed screening', pp_frozen)):
    print(title)
    for scale in sorted(data):
        row(scale, data[scale])
print('c infinite in the frozen physical potential')
row(0.0, frozen_nr)
print('shift from scale 1, eV: scale, then 6s and 6p mean')
for title, data in (('x     ', light), ('lam AE', ls_ae), ('lam PP', ls_pp)):
    for s in (0.0, 0.5, 1.5):
        print(f'  {title} {s:3.1f} {(data[s][-1]-data[1.0][-1])*EV:8.3f} '
              f'{(mean_p(data[s])-mean_p(data[1.0]))*EV:8.3f}')
print(f'6s shift, x from 1 to 0: {s_light*EV:.3f} eV = {s_light:.5f} hartree')
print(f'6s at x=0 minus 6s at lam=0 (pseudo): '
      f'{(light[0.0][-1]-ls_pp[0.0][-1])*EV:.3f} eV')
print(f'6p at x=0 minus 6p at lam=0 (pseudo): '
      f'{(mean_p(light[0.0])-mean_p(ls_pp[0.0]))*EV:.3f} eV')
print(f'6p at x=0 minus 6p at lam=0 (all-electron): '
      f'{(mean_p(light[0.0])-mean_p(ls_ae[0.0]))*EV:.3f} eV')
print('done: every assertion held')
```

It prints:

```
Bi, Z = 83; nuclear rms radius (rough input) 5.5 fm
speed of light 137.036 atomic units
core radii: s 1.111, p 1.323 angstrom
6s: charge inside r_c, pseudo 0.50998, Dirac 0.50981
6p1/2: charge inside r_c, pseudo 0.46898, Dirac 0.46893
6p3/2: charge inside r_c, pseudo 0.31940, Dirac 0.31933
largest basis error, Dirac levels 0.101 meV
largest pseudo level error: finite elements 0.0000 meV
  same potentials in 16 Gaussians 13.872 meV
slope x dE/dx at x=1, fixed potential, eV:
  6s -7.295, 6p1/2 -3.974, 6p3/2 -0.793, 6p mean -1.853
pseudo slope dE/dlam at lam=0, self-consistent, eV:
  6s -0.00003, 6p mean -0.00010, splitting 1.7768
levels in eV: scale, 6s, 6p1/2, 6p3/2, 6p mean, splitting
1/c^2 scaled by x
  0.0   -11.593   -4.904   -4.904   -4.904   0.000
  0.5   -12.867   -5.436   -4.592   -4.873   0.843
  1.0   -14.658   -6.224   -4.256   -4.912   1.968
  1.5   -17.350   -7.498   -3.905   -5.103   3.593
all-electron L.S scaled by lam
  0.0   -14.668   -4.791   -4.791   -4.791   0.000
  0.5   -14.666   -5.437   -4.511   -4.820   0.927
  1.0   -14.658   -6.224   -4.256   -4.912   1.968
  1.5   -14.644   -7.199   -4.027   -5.084   3.172
pseudopotential L.S scaled by lam
  0.0   -14.672   -4.790   -4.790   -4.790   0.000
  0.5   -14.668   -5.442   -4.509   -4.820   0.933
  1.0   -14.658   -6.224   -4.256   -4.912   1.968
  1.5   -14.645   -7.158   -4.034   -5.076   3.124
pseudopotential, fixed screening
  0.0   -14.658   -4.794   -4.794   -4.794   0.000
  1.0   -14.658   -6.224   -4.256   -4.912   1.968
c infinite in the frozen physical potential
  0.0    -9.482   -3.553   -3.553   -3.553   0.000
shift from scale 1, eV: scale, then 6s and 6p mean
  x      0.0    3.065    0.008
  x      0.5    1.791    0.039
  x      1.5   -2.692   -0.191
  lam AE 0.0   -0.010    0.121
  lam AE 0.5   -0.008    0.093
  lam AE 1.5    0.014   -0.172
  lam PP 0.0   -0.014    0.122
  lam PP 0.5   -0.010    0.093
  lam PP 1.5    0.013   -0.163
6s shift, x from 1 to 0: 3.065 eV = 0.11262 hartree
6s at x=0 minus 6s at lam=0 (pseudo): 3.079 eV
6p at x=0 minus 6p at lam=0 (pseudo): -0.113 eV
6p at x=0 minus 6p at lam=0 (all-electron): -0.113 eV
done: every assertion held
```
